\section*{Intermediate-band solar cell limit at full concentration}

\section*{Question}

I can work out the radiative efficiency limit of a single-gap solar cell, but I am stuck on the intermediate-band version. The total gap is $E_G=1.95$ eV, and a narrow band inside it splits it into $E_L=0.71$ eV (intermediate to conduction band) and $E_H=1.24$ eV (valence to intermediate band). I am told that the limit is about 63 percent at full concentration, for a 6000 K black-body sun and a 300 K cell, if each photon can be absorbed by one transition only.

The absorbed photon fluxes, multiplied by the electron charge, are 1405.6 A/cm$^2$ between $E_L$ and $E_H$, 1370.2 A/cm$^2$ between $E_H$ and $E_G$, and 1208.2 A/cm$^2$ above $E_G$. I added them to get 3984.0 A/cm$^2$ and guessed a voltage of 1.8 V. That gives 7171 W/cm$^2$ out of an incident 7348.8 W/cm$^2$, or 98 percent, which is above the Carnot value $1-300/6000=95$ percent.

What is the correct current? There are three transitions but one voltage, so what fixes the other chemical potentials? And are these gaps really the best ones?

\section*{Answer}

Your sum counts some electrons twice. An electron that crosses by way of the intermediate band uses two photons but passes through the external circuit once. The condition that expresses this also fixes the missing chemical potential.

\subsection*{Assumptions and photon fluxes}

Call the transitions $L$ (photons from $E_L$ to $E_H$), $H$ (from $E_H$ to $E_G$) and $C$ (valence to conduction band, above $E_G$). The cell is opaque in all three ranges, has a perfect mirror behind it, and exchanges light through its front face. Each absorbed photon moves one electron, all recombination is radiative, and transport costs no voltage. The intermediate band is narrow and has no contact. Full concentration means that the whole front hemisphere is filled with 6000 K radiation.

Let $E$ and $\mu$ be energies. With two polarizations and $k=2\pi E/(hc)$, the density of photon modes per unit energy and solid angle is
\begin{equation}
\frac{2k^2}{(2\pi)^3}\frac{dk}{dE}=\frac{2E^2}{h^3c^3}.
\end{equation}
The flux through a surface carries a factor $c\cos\theta$, and $\int\cos\theta\,d\Omega=\pi$ over a hemisphere. With mean occupation $n$ per mode, the flux is therefore $(2\pi/h^3c^2)\int E^2 n\,dE$.

To find $n$ for light leaving the cell, take a transition between levels with occupations $f_l$ (lower) and $f_u$ (upper). Absorption is proportional to $f_l(1-f_u)n$, and spontaneous plus stimulated emission to $f_u(1-f_l)(n+1)$. In an opaque layer $n$ settles where the two agree:
\begin{equation}
n=\left[\frac{f_l(1-f_u)}{f_u(1-f_l)}-1\right]^{-1}
=\frac{1}{e^{(E-\mu)/k_BT}-1}.
\end{equation}
The last step uses $(1-f)/f=e^{(\varepsilon-F)/k_BT}$ for each level, where $\mu=F_u-F_l$ is the difference of the quasi-Fermi levels. Net absorption is proportional to $f_l-f_u$, which is positive only for $\mu<E$. Each $\mu$ must therefore stay below the edge of its transition. The flux in a range $(a,b)$ is
\begin{equation}
N(a,b,\mu,T)=\frac{2\pi}{h^3c^2}\int_a^b\frac{E^2\,dE}{e^{(E-\mu)/k_BT}-1}.
\end{equation}

For the part above $a$, expand the Bose factor as $\sum_{m\ge1}e^{-m(E-\mu)/k_BT}$ and integrate each term by parts twice:
\begin{equation}
\int_a^\infty E^2e^{-mE/k_BT}dE=e^{-ma/k_BT}\left[\frac{a^2k_BT}{m}+\frac{2a(k_BT)^2}{m^2}+\frac{2(k_BT)^3}{m^3}\right].
\end{equation}
With $z=e^{(\mu-a)/k_BT}$ and $\mathrm{Li}_s(z)=\sum_m z^m/m^s$, this sums to
\begin{equation}
N(a,\infty,\mu,T)=\frac{2\pi k_BT}{h^3c^2}\left[a^2\mathrm{Li}_1(z)+2ak_BT\,\mathrm{Li}_2(z)+2(k_BT)^2\mathrm{Li}_3(z)\right].
\label{eq:tail}
\end{equation}
A finite range is the difference of two such tails. Sunlight has $\mu=0$ and $T=T_s$.

\subsection*{What fixes the chemical potentials}

The net upward rate of transition $i$ is absorption minus emission:
\begin{equation}
I_i(\mu_i)=N_i(0,T_s)-N_i(\mu_i,T_c),\qquad i=L,H,C.
\end{equation}
In the steady state the uncontacted band gains electrons at the rate $I_H$ and loses them at the rate $I_L$. The contacts set the total splitting. Hence
\begin{equation}
I_L(\mu_L)=I_H(\mu_H),\qquad \mu_L+\mu_H=\mu_C=qV,
\label{eq:constraints}
\end{equation}
and the current leaving the conduction band is
\begin{equation}
J=q(I_C+I_L).
\end{equation}
The equivalent circuit is two cells in series, $L$ and $H$, with cell $C$ in parallel.

At a given $V$ these conditions have one solution. Define $g_i=-dI_i/d\mu_i$, which is positive because emission grows with $\mu_i$. The mismatch $D(\mu_L)=I_L(\mu_L)-I_H(qV-\mu_L)$ has slope $-(g_L+g_H)<0$. As $\mu_L\to E_L$, the term $\mathrm{Li}_1(z)=-\ln(1-z)$ in the $L$ emission diverges and $D\to-\infty$. As $\mu_L\to qV-E_H$, the same happens to the $H$ emission and $D\to+\infty$. There is thus exactly one zero for $qV<E_G$. Below it the smaller of the two rates is $I_H$, which rises with $\mu_L$. Above it the smaller is $I_L$, which falls. The solution therefore also maximizes $\min(I_L,I_H)$.

\subsection*{Maximum power}

Write $u=qV$ and differentiate $I_L(\mu_L)=I_H(u-\mu_L)$:
\begin{equation}
-g_L\frac{d\mu_L}{du}=-g_H\left(1-\frac{d\mu_L}{du}\right)
\;\Rightarrow\;\frac{d\mu_L}{du}=\frac{g_H}{g_L+g_H}.
\end{equation}
Thus $dI_L/du=-g_Lg_H/(g_L+g_H)$, the usual series rule for conductances. The power per area is $P=u(I_C+I_L)$, and $dP/du=0$ gives
\begin{equation}
I_C+I_L=qV\left[g_C+\frac{g_Lg_H}{g_L+g_H}\right].
\label{eq:mpp}
\end{equation}
This stationary point is the maximum. Each $N_i$ is a sum of growing exponentials in $\mu_i$, so each $I_i$ is concave. The minimum of $I_L(\mu_L)$ and $I_H(u-\mu_L)$ is jointly concave in $u$ and $\mu_L$, and maximizing over $\mu_L$ preserves concavity in $u$. The total rate $I$ is then concave and decreasing, so $P''=2I'+uI''<0$ for $u>0$.

\subsection*{The numbers for your gaps}

Solving \eqref{eq:constraints} and maximizing the power gives $\mu_L=0.6737$ eV and $\mu_H=1.1569$ eV, so $V=1.8306$ V. In A/cm$^2$, absorption minus emission is
\begin{align}
qI_L&=1405.6-62.3=1343.3,\\
qI_H&=1370.2-26.9=1343.3,\\
qI_C&=1208.2-15.9\simeq1192.4,
\end{align}
where the last digit reflects rounding of the entries. The current is $J=1343.3+1192.4\simeq2535.6$ A/cm$^2$, and
\begin{equation}
\eta=\frac{JV}{\sigma T_s^4}=\frac{2535.6\times1.8306}{7348.8}\simeq0.632.
\end{equation}
This is the 63 percent you were told. As a check, I tabulated the rates by direct integration on a 0.5 meV mesh of $\mu_L$ and $\mu_H$ and took the largest value of $V[I_C+\min(I_L,I_H)]$. It gives 63.16 percent, the same as the solution above to the digits shown. With the $g_i$ integrated separately, the right side of \eqref{eq:mpp} divided by the left is 1.00000.

The Bose denominator matters here for the $L$ emission, though little for the efficiency. For $L$, $(E_L-\mu_L)/k_BT_c=0.0363/0.02585=1.40$, so $z\simeq0.25$. A Boltzmann factor would replace $-\ln(1-z)$ by $z$ and make the leading term of the $L$ emission about 13 percent too small. Because emission is a small part of the current, using it in all three emission terms would raise the efficiency only from 63.16 to 63.24 percent.

A simple bound shows how much a colder cell could gain. Since $I_i\le N_i(0,T_s)$ and $qV<E_G$, the power stays below $1.95\times(1208.2+1370.2)=5028$ W/cm$^2$, or 68.4 percent. The bound is approached as $T_c\to0$ with the gaps fixed. Emission at any $\mu_i$ below its edge then vanishes, $V$ can approach $E_G/q$, and $\mu_L$ moves to its edge to discard the surplus $L$ photons. Absorption at that edge is then bleached (see the last section), so this limit belongs to the idealized opaque cell.

\subsection*{Where the rest goes}

Because $I_L=I_H$, the power can be written $P=\mu_LI_L+\mu_HI_H+\mu_CI_C$. Each net absorbed photon thus delivers work $\mu_i$ and leaves heat $E-\mu_i$. Of the incident power, 7.67 percent lies below $E_L$ and is not absorbed, and 1.51 percent is emitted again. Relaxation to the edges takes 23.53 percent, and the steps from $E_i$ to $\mu_i$ take 4.12 percent. Thermalization is the largest loss.

The result respects the second law mode by mode. A mode with occupation $n$ has entropy $s(n)=k_B[(1+n)\ln(1+n)-n\ln n]$, with slope $s'(n)=k_B\ln(1+1/n)$. At the cell's own occupation $n_c$ this slope is $(E-\mu_i)/T_c$. The heat delivered divided by $T_c$, plus the entropy emitted, minus the entropy received, is then
\begin{equation}
s'(n_c)(n_s-n_c)+s(n_c)-s(n_s)\ge0,
\end{equation}
where $n_s$ is the solar occupation. The inequality holds because a concave function lies below its tangent. The total production here is 5.35 W/(K\,cm$^2$).

\subsection*{Are these the best gaps?}

Nearly. A coarse scan of both gaps, followed by local searches from $(0.5,1.0)$ and $(0.95,1.6)$ eV, leads to 0.714 and 1.242 eV with 63.17 percent. Larger shifts do cost something. Lowering $E_L$ to 0.61 eV with $E_H$ fixed gives 60.3 percent, and raising $E_H$ to 1.34 eV with $E_L$ fixed gives 60.8 percent. The total gap changes in both cases. In the first, the $L$ range widens and the $H$ range narrows, which upsets the near-equality of your first two currents.

The wiring costs almost nothing here. If the same three spectral ranges fed three independently loaded cells, the total would be 63.19 percent. For the same source and cell temperature, the best single gap (1.11 eV) gives 40.7 percent, and the best two-junction series tandem (0.77 and 1.55 eV) gives 55.5 percent. A single 1.95 eV gap gives 29.7 percent, so the photons below $E_G$ supply more than half of the output.

\subsection*{Less concentrated light and non-radiative loss}

Let the sun fill a fraction $f$ of the hemisphere, weighted by $\cos\theta$, with the rest at $T_c$. Let a fraction $y$ of the excess recombination be radiative and escape. Subtracting the equilibrium exchange at $T_c$ gives
\begin{equation}
I_i=f\left[N_i(0,T_s)-N_i(0,T_c)\right]-\frac{N_i(\mu_i,T_c)-N_i(0,T_c)}{y}.
\end{equation}
The efficiency is now referred to $f\sigma T_s^4$. Full concentration is about 46,200 suns. With the gaps fixed and $y=1$, the limit falls to 57.1 percent at 1000 suns and 45.0 percent at one sun.

Part of the fall is peculiar to this circuit. When emission follows a Boltzmann factor, keeping its ratio to absorption fixed requires each $\mu_i$ to drop by $k_BT_c\ln(1/f)$, which is 0.28 eV at one sun. Cell $C$ would lower its voltage by that amount once, but the series pair would do so twice. The common voltage must compromise, and it drops by $1.831-1.325=0.51$ V. Gaps tuned for full concentration are therefore not expected to suit one sun.

\subsection*{Beside real materials}

Oxygen-doped ZnTe, a material studied for this purpose, has very roughly $E_L=0.5$ and $E_H=1.75$ eV, for which the same ideal model gives 43 percent. Its $H$ range, 1.75 to 2.25 eV, is much narrower than its $L$ range, so $H$ limits the current through the intermediate band. This full-concentration figure is only indicative: $L$ absorbs about 3010 A/cm$^2$ against 680 A/cm$^2$ for $H$ and must re-emit about 2340 A/cm$^2$. That pushes $\mu_L$ to within about $10^{-11}$ eV of $E_L$, where the bleaching described below removes the opacity the model assumes. Actual intermediate-band cells fall far below these limits. Purely radiative recombination is one assumption they break: for your gaps at full concentration, $y=0.01$ in every transition lowers the limit to 55.8 percent. Strong absorption through the intermediate band is another, and if it vanished the 1.95 eV host would be left with its 29.7 percent.

Other changes, each made alone at full concentration with your gaps, are smaller. A cell at 350 K reaches 62.2 percent. If $L$ takes 10 percent of the photons meant for $H$, with emission in that range shared in the same proportion, the model gives 60.3 percent. This counts only light crossing the front face. Inside an opaque layer $L$ also reabsorbs light emitted by $H$, at a rate that grows with $4n_r^2\alpha W$ (refractive index $n_r$, absorption coefficient $\alpha$, thickness $W$). A grey-layer estimate gives about 59 percent when this product is 100 to 200.

Full concentration itself is out of practical reach. An assumed series resistance of 5 m$\Omega\,$cm$^2$ would need 12.7 V at 2536 A/cm$^2$, far more than the cell supplies, and 2032 W/cm$^2$ of heat would have to be removed. At 1000 suns the current is 54.4 A/cm$^2$, and the same resistance would drop 0.27 V of 1.67 V if the current were unchanged.

The assumption of opacity is also strained. In a half-filled narrow band the level occupation is $1/2$. With $d=(E_L-\mu_L)/k_BT_c$, the occupation difference at the $L$ edge is
\begin{equation}
\frac12-\frac{1}{e^{d}+1}=\frac12\,\frac{e^d-1}{e^d+1}=\frac12\tanh\frac d2.
\end{equation}
The dark value is very close to $1/2$, so absorption at this edge falls to $\tanh(0.70)\simeq0.60$ of its dark value. The corresponding factor for $H$, by the symmetry between electrons and holes, is 0.92. The 63 percent therefore presumes an absorber thick enough to stay opaque under this bleaching. The numerical output lists the values used here.

\section*{Table of computed values}
\begin{verbatim}
source, cell temperature: 6000, 300 K
kT of source, cell: 0.5170, 0.02585 eV
gaps L, H, total: 0.71, 1.24, 1.95 eV
incident power: 7348.8 W/cm2
L: absorbed 1405.6, emitted 62.3, net 1343.3 A/cm2
H: absorbed 1370.2, emitted 26.9, net 1343.3 A/cm2
C: absorbed 1208.2, emitted 15.9, net 1192.4 A/cm2
mu_L, mu_H: 0.6737, 1.1569 eV
best voltage: 1.8306 V
current density: 2535.6 A/cm2
output power: 4641.8 W/cm2
EFFICIENCY: 63.16 %
efficiency by table search: 63.16 %
V*conductance/current at optimum: 1.00000
budget, transmitted: 7.67 %
budget, emitted: 1.51 %
budget, thermalization: 23.53 %
budget, edge minus mu: 4.12 %
budget, sum with output: 100.000 %
heat to remove: 2031.8 W/cm2
entropy production: 5.351 W/(K cm2)
coarse-grid best: 62.11 % at 0.75, 1.25 eV
best gaps L, H: 0.714, 1.242 eV
efficiency at best gaps: 63.17 %
gaps 0.61, 1.24 eV: 60.34 %
gaps 0.71, 1.34 eV: 60.82 %
single gap 1.95 eV: 29.70 %
best single gap: 40.74 % at 1.11 eV
best series tandem: 55.47 % at 0.77, 1.55 eV
same three bands wired independently: 63.19 %
full concentration: 46239 suns
at 1000 suns: 57.13 %, 1.669 V, 54.4 A/cm2
at 1 sun: 44.99 %, 1.325 V
radiative efficiency 1 %: 55.79 %
cell at 350 K, same gaps: 62.25 %
10 % of H photons taken by L: 60.28 %
series resistance assumed: 5.0 mohm cm2
its drop at full concentration: 12.68 V
its drop at 1000 suns: 0.272 V
resistance for 1 % drop: 7.22 uohm cm2
(E-mu)/kT for L, H: 1.40, 3.21
absorption relative to dark, L, H: 0.605, 0.923
ZnTe:O-like gaps 0.50, 1.75 eV: 43.21 %
\end{verbatim}
